# Three-point exponential extrapolation, applied to saturated growth per cycle

Take three films grown by atomic layer deposition with precursor exposures of 100, 200 and 300 ms, and extrapolate their growth per cycle to saturation. With the noise used below, the standard error formula gives 0.014 Å/cycle. Now start the set at 300 ms, keeping the spacing and the noise. The formula still gives 0.014 Å/cycle, but about 0.78% of simulated results miss the true value, 1 Å/cycle, by more than 1 Å/cycle. Data closer to the plateau have made the extrapolation less safe, and the formula, evaluated with the true time constant, has not noticed. Evaluated with the decay ratio of each noisy set, it does react to these large misses, as shown below.

## The setting and what it assumes

Electronic-structure programs offer the same extrapolation for the complete-basis-set limit. Energies from three basis sets with consecutive cardinal numbers \(X\) are fitted to \(E_X=E_\infty+Be^{-\alpha X}\), a model often used for self-consistent-field energies. Here the exposure time \(t\) replaces \(X\), and the growth per cycle \(g\) replaces the energy:

\[
g(t)=G-Be^{-t/\tau}.
\]

The algebra is common to both uses. The origin of the errors is not, and the difference matters when an error bar is chosen.

For deposition the exponential follows from a surface model. Let \(\theta\) be the fraction of sites filled in one exposure, \(n\) the site density, \(s_0\) the sticking probability on an empty site and \(F=p/\sqrt{2\pi mkT}\) the flux of molecules of mass \(m\) at pressure \(p\). Adsorption is irreversible, and each molecule needs one empty site, so

\[
n\frac{d\theta}{dt}=s_0F(1-\theta),\qquad \tau=\frac{n}{s_0F}.
\]

Separating variables with \(\theta(0)=0\) gives \(-\ln(1-\theta)=t/\tau\), hence \(g=G\theta=G(1-e^{-t/\tau})\). The other reactant is assumed to restore all sites in every cycle.

A real pressure pulse is not rectangular. Let the reactor be well mixed, with volume \(V\), pumping speed \(S_p\) and residence time \(\tau_r=V/S_p\). Let \(x\) be the pressure divided by its steady value without uptake, and let \(u=1\) while the valve is open and 0 afterwards. A reactive area \(A\) removes \(As_0F(1-\theta)\) molecules per second. Since \(F=p\bar v/(4kT)\), with \(\bar v\) the mean molecular speed,

\[
\tau_r\frac{dx}{dt}=u-x-\beta x(1-\theta),\qquad
\tau\frac{d\theta}{dt}=x(1-\theta),\qquad
\beta=\frac{s_0\bar vA}{4S_p}.
\]

Integrate the first equation from the opening of the valve to the end of a complete purge. The left side vanishes because \(x=0\) at both ends, and \(\int u\,dt=t\) is the valve time. The second equation gives \(\int x\,dt=-\tau\ln(1-\theta)\) and \(\int x(1-\theta)\,dt=\tau\theta\). Therefore

\[
-\ln(1-\theta)+\beta\theta=\frac{t}{\tau}.
\]

When depletion is negligible, \(\beta\to0\), the exponential law survives slow filling and emptying. An incomplete purge would break this argument.

## The formula

Let the exposures be \(t_1\), \(t_1+h\) and \(t_1+2h\), and define \(q=e^{-h/\tau}\). The distances from saturation, called gaps here, are \(A_1=G-g_1\), \(A_2=A_1q\) and \(A_3=A_1q^2\). Define

\[
d_1=g_2-g_1,\qquad d_2=g_3-g_2,\qquad S=d_1-d_2=2g_2-g_1-g_3 .
\]

Substituting the gaps gives

\[
d_1=A_1(1-q),\qquad d_2=A_1q(1-q),\qquad S=A_1(1-q)^2.
\]

Thus \(d_2^2/S=A_1^2q^2(1-q)^2/[A_1(1-q)^2]=A_1q^2\), which is the gap left at the last point. Adding it to \(g_3\) gives the Aitken value

\[
\hat G=g_3+\frac{d_2^2}{S}=G .
\]

The result is exact for noise-free data on a single exponential. The time constant follows from \(d_2/d_1=q\), so \(\tau=h/\ln(d_1/d_2)\).

Equal spacing is essential for this closed formula, because both steps must share one \(q\). Three unequal exposures still fix \(G\), but the equation for \(\tau\) must then be solved numerically. A delay common to all exposures only changes \(B\) and does no harm. Adding a constant to all data leaves \(d_2^2/S\) unchanged, and multiplying them by a factor multiplies \(\hat G\) by it. For energies that fall towards their limit, \(d_1\), \(d_2\) and \(S\) are negative, and the formula is unchanged.

## A calculation by hand

The example uses rough typical values for alumina from trimethylaluminium and water at 473 K: saturated growth of 1 Å/cycle, film density 3.0 g/cm³, sticking probability 0.004 and precursor pressure 5 mTorr. One saturated cycle then deposits \(3.544\times10^{14}\) aluminium atoms per cm², and the flux is \(9.511\times10^{17}\) cm⁻² s⁻¹. With one aluminium atom per site,

\[
\tau=\frac{3.544\times10^{14}}{0.004\times9.511\times10^{17}}\ \text{s}
\approx0.0932\ \text{s},
\]

or 93 ms. At 100 ms spacing, \(q=0.342\).

Films of 200 cycles are assumed reproducible to 0.1 nm, one standard deviation. The noise in growth per cycle is therefore \(\sigma=0.1/200\) nm, or 0.005 Å. The model thicknesses, rounded to 0.1 nm, are 13.2, 17.7 and 19.2 nm. Hence \(d_1=4.5\) nm, \(d_2=1.5\) nm, \(S=3.0\) nm, and

\[
19.2+\frac{1.5^2}{3.0}=19.95\ \text{nm}.
\]

Division by 200 gives 0.998 Å/cycle (0.0998 nm/cycle). The recovered time constant is \(100/\ln3=91\) ms. The last film alone would have given 0.960 Å/cycle.

## First-order error and the choice of spacing

Write \(r=d_2/S=q/(1-q)\). For small data errors,

\[
\delta\hat G=\delta g_3+2r(\delta g_3-\delta g_2)
-r^2(2\delta g_2-\delta g_1-\delta g_3).
\]

The coefficients of \(\delta g_1,\delta g_2,\delta g_3\) are \(r^2\), \(-2r(1+r)\) and \((1+r)^2\). Because \(1+r=1/(1-q)\), they become

\[
w_1=\frac{q^2}{(1-q)^2},\qquad
w_2=-\frac{2q}{(1-q)^2},\qquad
w_3=\frac1{(1-q)^2}.
\]

If the errors are independent with equal standard deviation \(\sigma\), their variances add with squared weights:

\[
\sigma_{\hat G}\simeq K\sigma,\qquad
K=\frac{\sqrt{1+4q^2+q^4}}{(1-q)^2}.
\]

In the example the weights are 0.27, −1.58 and 2.31, so \(K=2.81\) and \(K\sigma=0.014\) Å.

The starting time does not appear in \(K\). At fixed spacing, the linear noise amplification is the same near the plateau as far from it. The spacing is what matters. For \(h\ll\tau\), \(1-q\simeq h/\tau\) and the square root tends to \(\sqrt6\), so \(K\simeq\sqrt6(\tau/h)^2\). In the example \(K\) is 34.6 at 25 ms spacing, 9.13 at 50 ms, 2.81 at 100 ms and 1.32 at 200 ms. Halving the spacing from 100 to 50 ms more than triples the error. At 25 ms spacing from a 100 ms start the first-order figure no longer describes the error: \(S\) is only about 1.5 times its own noise, and about 9% of simulated results miss by more than 1 Å.

Errors in basis-set energies, such as those left by a loose convergence threshold, need not be random or independent. If each is at most \(\epsilon\) in size, the worst combination of signs gives, to first order,

\[
|\delta\hat G|\le\epsilon\,(|w_1|+|w_2|+|w_3|)
=\epsilon\left(\frac{1+q}{1-q}\right)^2 .
\]

For \(q=0.342\) the factor is about 4.2. The three energies should be converged more tightly than the wanted limit by at least this factor. Departure from the exponential law is often the larger error. For the neon atom with cc-pVTZ, cc-pVQZ and cc-pV5Z, the extrapolated Hartree–Fock energy lies about 1.0 millihartree below the numerical limit, while the cc-pV5Z energy alone lies about 0.3 millihartree above it. The outcome depends on the system: with the same basis sets the extrapolation changes the error from +0.055 to +0.006 millihartree for helium and from +0.011 to −0.027 millihartree for beryllium.

## Why the plateau is dangerous

The first-order formula requires the noise in \(S\) to be small compared with \(S\). The coefficients of \(g_1,g_2,g_3\) in \(S\) are −1, 2 and −1, so its variance is \((1+4+1)\sigma^2\). The ratio that controls the method is

\[
z=\frac{S}{\sqrt6\,\sigma}=\frac{A_1(1-q)^2}{\sqrt6\,\sigma}.
\]

Unlike \(K\), it contains the first gap \(A_1\), which decays as \(e^{-t_1/\tau}\). For Gaussian noise the measured \(S\) has the wrong sign with probability \(\Phi(-z)\), where \(\Phi\) is the normal cumulative distribution. For sets starting at 100, 200 and 300 ms, \(z\) is 12.1, 4.13 and 1.41. In the last case the sign is wrong in 7.9% of samples, and in about 18% the measured \(d_1/d_2\) does not exceed 1, so that no positive \(\tau\) can be recovered.

The large errors come from measured values \(\hat S\) close to zero. There the error is about \(\hat d_2^2/\hat S\), where \(\hat d_2\) is the measured difference, and its size exceeds \(L\) when \(|\hat S|<\hat d_2^2/L\). For large \(L\) this is a narrow window of width \(2\hat d_2^2/L\), so

\[
P(|\hat G-G|>L)\simeq\frac{2p_S(0)}{L}\,
\langle\hat d_2^2\rangle_{\hat S=0},\qquad
p_S(0)=\frac{e^{-z^2/2}}{\sqrt{2\pi}\,\sqrt6\,\sigma}.
\]

The average is taken at \(\hat S=0\), and \(\hat d_2\) is correlated with \(\hat S\). The shared errors in \(g_2\) and \(g_3\) give a covariance of \((-1)(2)\sigma^2+(1)(-1)\sigma^2=-3\sigma^2\). The rule for conditional Gaussian variables then gives

\[
\text{mean}=d_2-\frac{3\sigma^2}{6\sigma^2}(0-S)=d_2+\frac S2
=\frac{d_1+d_2}{2}=\frac{g_3-g_1}{2},
\]

\[
\text{variance}=2\sigma^2-\frac{(3\sigma^2)^2}{6\sigma^2}=\frac{\sigma^2}{2}.
\]

The mean square is the squared mean plus the variance:

\[
P(|\hat G-G|>L)\simeq\frac{2p_S(0)}{L}
\left[\frac{(g_3-g_1)^2}{4}+\frac{\sigma^2}{2}\right],
\]

with noise-free \(g_1\) and \(g_3\). For the set starting at 300 ms, \(g_3-g_1\approx0.0353\) Å and \(p_S(0)\approx12\) Å⁻¹. At \(L=1\) Å the law gives 0.78%, and the simulated share is also 0.78%.

A probability falling as \(1/L\) means that \(\hat G\) has no finite mean or variance under Gaussian noise. This holds formally for every \(z\), but the factor \(e^{-z^2/2}\) makes the tail negligible at \(z=12\). The bulk of the distribution gives little warning. Half the width of the central 68% grows only from 0.0141 to 0.0158 Å between the first and last sets. Repeated simulations should therefore be summarized by quantiles, with the tail reported separately. An error bar computed from the measured \(r=\hat d_2/\hat S\) does warn of the large misses. Near \(\hat S=0\) it is about \(\sqrt6\,\sigma\,\hat d_2^2/\hat S^2\), larger than the error \(\hat d_2^2/|\hat S|\) by the factor \(\sqrt6\,\sigma/|\hat S|\). For sets starting at 300 ms it exceeds 0.05 Å in about 23% of samples, and the true error exceeds twice this bar in about 9%, against 4% for sets starting at 100 ms.

## When to extrapolate and when to refuse

A practical guard accepts the result only if the measured \(S/(\sqrt6\sigma)\) exceeds 5. For data that fall towards their limit the test is applied to \(-S\). With \(\sigma\) known, the measured ratio is Gaussian about \(z\) with unit standard deviation, so the acceptance probability is \(\Phi(z-5)\). The guard passes practically all sets starting at 100 ms, 19% of those starting at 200 ms and 0.02% of those starting at 300 ms. If \(\sigma\) is estimated from only five repeats, the last two shares rise to about 41% and 4%. The rounded example has \(3.0/(\sqrt6\times0.1)=12.2\) and passes.

The guard introduces a bias when \(z\) is marginal. To first order, the covariance of \(\hat G\) and \(\hat S\) is

\[
(-w_1+2w_2-w_3)\sigma^2=-\frac{1+4q+q^2}{(1-q)^2}\sigma^2<0 .
\]

Selecting large \(\hat S\) thus selects low \(\hat G\). Accepted sets starting at 200 ms have a median of 0.988 Å/cycle instead of 1. Repeating the measurement until a set passes would build in this error.

A refusal does not show that the plateau has been reached. Exposures of 10, 20 and 30 ms give \(z=0.76\), although the last growth is only 0.275 Å/cycle. The rise is then nearly straight, and \(S\simeq A_1(h/\tau)^2\) is small because of the spacing. The remedy is a wider spacing, chosen for \(K\) as well as for \(z\): from the same start, 30 ms spacing gives \(z=5.6\), but \(K\sigma\) is still 0.12 Å. On a true plateau no extrapolation is needed: the last point has no heavy tail, and the mean of the three points has noise \(\sigma/\sqrt3\).

The benefit of extrapolating can be stated more closely. The last point has mean-square error \(\sigma^2+A_3^2\), and the extrapolated value has \(K^2\sigma^2\) to first order. Extrapolation wins by this measure if

\[
A_3>\sigma\sqrt{K^2-1}.
\]

At 100 ms spacing the threshold is 0.013 Å. The gap at 300 ms is 0.040 Å, so the first set should be extrapolated. The gap at 500 ms is 0.0047 Å, so the set starting at 300 ms should not. The median absolute errors agree: 0.0095 Å against 0.040 Å for the last point in the first set, and 0.0085 Å against 0.0050 Å in the last.

## Three points cannot test a free exponential

With \(G\), \(B\) and \(\tau\) all free, three data determine three unknowns, so a good fit proves nothing about the law. The surface model itself has \(B=G\). If the valve times are trusted, a least-squares fit of \(G\) and \(\tau\) alone leaves one degree of freedom as a test, halves the noise to about 0.007 Å for the first set, and gives about 0.006 Å for the set starting at 300 ms, with no error above 0.03 Å in 10,000 simulated sets. The price is that anything that spoils \(B=G\) now matters. For the first set, losing 10 ms from every exposure raises the fitted \(G\) by 0.019 Å, gaining 10 ms lowers it by 0.012 Å, and the depletion case treated below raises it by 0.034 Å, against 0.009 Å for the three-point value. The test is also weak: \(\chi^2\) exceeds 4 in about 5% of trials for the true law, 6% for the slow sites below, 30% for depletion and 77% for two-site adsorption. What follows keeps \(B\) free, as basis-set energies require. A fourth equally spaced point should satisfy \(g_4=g_3+d_2^2/d_1\), because the next difference is \(qd_2\). To first order, the change of \(d_2^2/d_1\) is \(2q\,\delta d_2-q^2\delta d_1\). Collecting the coefficients of the four data gives the noise of the residual:

\[
\sigma_4=\sigma\sqrt{1+(1+2q)^2+(2q+q^2)^2+q^4}.
\]

This is 0.0106 Å here. One much longer exposure instead tests \(\hat G\) directly, with noise \(\sigma\sqrt{1+K^2}=0.0149\) Å.

The direction of a model error can often be predicted. For any positive gaps, putting \(d_2=A_2-A_3\) and \(S=A_1-2A_2+A_3\) over a common denominator gives

\[
G-\hat G=A_3-\frac{(A_2-A_3)^2}{S}=\frac{A_1A_3-A_2^2}{S}.
\]

If the gap is a sum of decaying exponentials with positive weights, the Cauchy–Schwarz inequality gives \(A_2^2\le A_1A_3\), while \(S>0\). The extrapolation then falls short or is exact. Suppose 10% of the sites have a time constant of \(5\tau\). The error is −0.039 Å, compared with −0.088 Å for the last point. The fourth-point residual, 0.003 Å, is lost in noise. An exposure of 1000 ms differs from \(\hat G\) by 0.028 Å. The noise of this check must be found with the ratio \(d_2/d_1\) of the new data in place of \(q\); the check noise in the output is for the single exponential. Here the ratio is 0.375, so \(K=3.22\), the noise is 0.017 Å, and the difference is about 1.6 standard deviations.

A harder case is adsorption that needs two empty sites, \(d\theta/dt=(1-\theta)^2/\tau\), for which the gap is \(G/(1+t/\tau)\). Write the three gaps as \(c/a\), \(c/(a+1)\) and \(c/(a+2)\), with \(c=G\tau/h\) and \(a=(\tau+t_1)/h\). Then

\[
A_1A_3-A_2^2=\frac{c^2}{a(a+1)^2(a+2)},\qquad
S=\frac{2c}{a(a+1)(a+2)},
\]

and their ratio is \(c/[2(a+1)]=A_2/2\). The extrapolation stays short by half the middle gap, here 0.159 Å. The fourth-point residual is again below the noise, at 0.008 Å. The exposure of 1000 ms differs from \(\hat G\) by 0.074 Å. With \(d_2/d_1=a/(a+2)=0.49\) in place of \(q\), \(K\) is 5.5 and the noise of this check is 0.028 Å, so the difference is about 2.6 standard deviations.

The same warning applies to basis sets. A correction decaying as \(X^{-3}\), the leading form commonly used for correlation energies, is a positive mixture of exponentials, since \(X^{-3}=\tfrac12\int_0^\infty s^2e^{-sX}ds\). The exponential setting recovers too little of it. Such energies call for a power-law extrapolation.

## The model beside a real reactor

Growth near 1 Å/cycle is a fair rough value for this alumina process. The sticking probability and reactor data are rougher, and the time constant inherits their uncertainty. The pressure describes a pumped reactor without carrier gas; with a carrier near 1 Torr, transport through the gas would need its own treatment. Depletion is a likely breach of the model. The estimate below assumes a well-mixed gas, which is only approximate here. For a hard-sphere diameter of 4.5 to 6.5 Å, the mean free path at 5 mTorr is 0.5 to 1.1 cm, and the diffusion time (edge length squared over the diffusion coefficient) of a 5 L cubic chamber is about 10 to 25 ms, against a residence time of 50 ms. These times use the Chapman–Enskog coefficient; the cruder estimate of one third of mean free path times mean speed nearly doubles them. In a one-dimensional flow-and-diffusion version of the model for this cube, with the reactive area spread evenly, the error quoted next lies between about 0.006 Å at the inlet and 0.009 Å at the outlet; in a longer chamber the inlet value is smaller still. For 0.1 m² of reactive surface and 100 L/s pumping, \(\beta=0.37\), and \(\hat G\) is 0.009 Å too high. The sign follows from the depletion law: the gap as a fraction of \(G\) is \(a=1-\theta\), and it decays at the relative rate \(1/[\tau(1+\beta a)]\), which rises as the gap closes. Hence \(A_3/A_2<A_2/A_1\), and the numerator \(A_1A_3-A_2^2\) is negative. The denominator \(S\) is positive, because the growth rate, proportional to \(a/(1+\beta a)\), falls as \(a\) falls, so that \(d_2<d_1\). A middle exposure 2 ms too long lowers \(\hat G\) by 0.004 Å. A nucleation delay of two cycles in 200, equal for all films, lowers it by 1%, or 0.010 Å, and no choice of exposures reveals it. The 10% slow-site fraction is a trial value, and its effect is the largest of these four only for this reactive area. The depletion error grows quickly with area, to 0.073 Å at 0.3 m² and 0.24 Å at 0.5 m², while \(z\) is still about 11 and 7, so the guard would pass most such sets.

For this process and noise, 100 ms spacing from a 100 ms start is usable, but 200 ms spacing from the same start has less noise and a smaller error in the slow-site, two-site and depletion models. Where an exposure near 1000 ms is affordable, that film alone lies closer to \(G\) than either extrapolation in these models. As a check on \(\hat G\) it is weak: it exceeds two standard deviations in about a third of trials for slow sites and about 70% for two-site adsorption, or 65% when the noise of the check is estimated from the data. For another process, a rough \(\tau\) should be found first, the spacing set near or above it, and the first exposure kept short enough for \(S\) to stand well clear of its noise, but no shorter. An earlier start enlarges the model errors: at 100 ms spacing, starting at 50 ms instead of 100 ms changes them from −0.039 to −0.044 Å for slow sites, from −0.159 to −0.192 Å for two-site adsorption and from +0.009 to +0.025 Å for depletion. The values for the three-point example are in the numerical output below.

## Calculated quantities

```
Saturated GPC input: 1.000 Ang/cycle
Film density: 3.0 g/cm3
Temperature: 473 K
Precursor pressure: 5.0 mTorr
Bare-site sticking probability: 0.004
Al atoms per saturated cycle: 3.544e+14 cm^-2
Precursor flux: 9.511e+17 cm^-2 s^-1
Time constant tau: 93.15 ms
Cycles 200; thickness noise 0.10 nm
GPC noise sigma: 0.0050 Ang/cycle
Gap ratio q at 100 ms spacing: 0.3418
Noise-free GPC at 100, 200, 300 ms: 0.6582 0.8832 0.9601 Ang/cycle
Error weights: 0.2696 -1.5777 2.3081
Rounded thicknesses: 13.2 17.7 19.2 nm
Differences d1, d2, S: 4.50 1.50 3.00 nm
Extrapolated thickness: 19.950 nm
Extrapolated GPC: 0.9975 Ang/cycle = 0.09975 nm/cycle
Recovered q 0.3333; tau 91.0 ms
Measured z: 12.25
K from data 2.716; error 0.0136 Ang/cycle
K at spacing 25 ms: 34.621
K at spacing 50 ms: 9.134
K at spacing 100 ms: 2.809
K at spacing 200 ms: 1.317
Start 100 ms: z 12.090, half-width 0.0141 Ang, K*sigma 0.0140 Ang
  wrong sign 0.000 %, accepted 100.000 %
  median |error|: Aitken 0.0095, last point 0.0399 Ang
Start 200 ms: z 4.132, half-width 0.0149 Ang, K*sigma 0.0140 Ang
  wrong sign 0.002 %, accepted 19.245 %
  median |error|: Aitken 0.0093, last point 0.0136 Ang
  median of accepted: 0.9883 Ang/cycle
Start 300 ms: z 1.412, half-width 0.0158 Ang, K*sigma 0.0140 Ang
  wrong sign 7.857 %, accepted 0.018 %
  median |error|: Aitken 0.0085, last point 0.0050 Ang
  errors above 1 Ang: sampled 0.783 %, tail law 0.777 %
Last-point gap for equal mean-square error: 0.0131 Ang
Actual gaps at 300 and 500 ms: 0.0399 0.0047 Ang
Set 10, 20, 30 ms: z 0.760, last GPC 0.2754 Ang
Slow sites: 10 % with 5 tau
Reactive area 0.10 m2, pumping 100 L/s, volume 5 L
Depletion parameter beta: 0.3727
Slow sites: Aitken error -0.0394, last-point error -0.0884 Ang
  check at 400 ms +0.0031, at 1000 ms +0.0277 Ang
Second order: Aitken error -0.1589, last-point error -0.2369 Ang
  check at 400 ms +0.0083, at 1000 ms +0.0737 Ang
Depletion: Aitken error +0.0092, last-point error -0.0567 Ang
  check at 400 ms -0.0031, at 1000 ms -0.0093 Ang
Check noise at 400 ms 0.0106, at 1000 ms 0.0149 Ang
Middle exposure 2 ms too long: error -0.0037 Ang
Nucleation delay 2 cycles: error -0.0100 Ang
```
